# The Pfaffian overlap of two HFB vacua and the Onishi sign

## The overlap of two quasiparticle vacua

### What symmetry fixes

Take \(M\) fermion modes \(c_k\) with bare vacuum \(c_k|0\rangle=0\), and two paired states

\[ |\phi_i\rangle=\exp\Big(\tfrac12\sum_{kl}Z_{i,kl}\,c_k^\dagger c_l^\dagger\Big)|0\rangle,\qquad Z_i^T=-Z_i,\quad i=0,1. \tag{1} \]

The overlap \(\langle\phi_0|\phi_1\rangle\) is a pure number built from the dimensionless \(Z_i\); no mass or charge enters, and \(\hbar\) appears below in an imaginary time step alone. At most \(M/2\) pairs fit into \(M\) modes, so the overlap is a polynomial of degree at most \(M/2\) in \(Z_1\) and in \(Z_0^*\). Components of different particle number are orthogonal, so each term has equal degree in both, and the constant term is \(\langle0|0\rangle=1\).

There is also an invariance. Let \(R=\exp\hat K\), \(\hat K=\sum K_{kl}c_k^\dagger c_l\), with any complex \(K\). From \([\hat K,c_k^\dagger]=\sum_lK_{lk}c_l^\dagger\), the series of nested commutators gives \(Rc_k^\dagger R^{-1}=\sum_lD_{lk}c_l^\dagger\) with \(D=e^K\), and \(\hat K|0\rangle=0\) gives \(R|0\rangle=|0\rangle\). Conjugating the exponent in (1),

\[ R\,|\phi[Z]\rangle=|\phi[DZD^T]\rangle, \tag{2} \]

with no extra factor. In \(\langle\phi_0|R^{-1}R|\phi_1\rangle\) the ket has \(DZ_1D^T\), and the bra is the adjoint of \((R^{\dagger})^{-1}|\phi_0\rangle\), for which \(Z_0^\dagger\to D^{-T}Z_0^\dagger D^{-1}\). The overlap is unchanged while \(Z_0^\dagger Z_1\to D^{-T}Z_0^\dagger Z_1D^T\), a similarity transformation. The determinant \(\det(1+Z_0^\dagger Z_1)\) has this invariance, the balance of degrees and the constant term 1, but for even \(M\) its degree reaches \(M\), twice what is allowed. For \(M=2\) put \(Z_1=aJ\), \(Z_0=bJ\), where \(J_{12}=-J_{21}=1\). The states are \((1+a\,c_1^\dagger c_2^\dagger)|0\rangle\) and \((1+b\,c_1^\dagger c_2^\dagger)|0\rangle\), the overlap is \(1+b^*a\), and \(J^TJ=1\) makes the determinant \((1+b^*a)^2\). The form called for is a polynomial square root of a determinant, which for an antisymmetric matrix is its Pfaffian.

### Bogoliubov vacua, the Thouless form, and when a sign exists

Quasiparticles are \(\beta_k=\sum_l(U^*_{lk}c_l+V^*_{lk}c_l^\dagger)\), that is

\[ \begin{pmatrix}\beta\\ \beta^\dagger\end{pmatrix}=W^\dagger\begin{pmatrix}c\\ c^\dagger\end{pmatrix},\qquad W=\begin{pmatrix}U&V^*\\ V&U^*\end{pmatrix}. \tag{3} \]

Unitarity of \(W\) preserves the anticommutators; the upper blocks of \(W^\dagger W=1\) read

\[ U^\dagger U+V^\dagger V=1,\qquad U^\dagger V^*+V^\dagger U^*=0. \tag{4} \]

The Hartree-Fock-Bogoliubov (HFB) vacuum obeys \(\beta_k|\Phi\rangle=0\) for all \(k\). Each such vector generates \(2^M\) orthonormal states under products of the \(\beta^\dagger\), and these fill the Fock space, so \(|\Phi\rangle\) is unique up to a factor. Normalisation leaves a phase that \(U\) and \(V\) do not determine. The sign of \(\langle\Phi_0|\Phi_1\rangle\) is therefore not a property of the two transformations. It has meaning in a stated phase convention, in \(\langle\Phi|R|\Phi\rangle\), where the phase cancels between bra and ket, and in closed products such as \(\langle\Phi_0|\Phi_1\rangle\langle\Phi_1|\Phi_2\rangle\langle\Phi_2|\Phi_0\rangle\).

Let \(G\) be the exponent in (1). Then \([c_l,G]=\tfrac12\sum_m(Z_{lm}-Z_{ml})c_m^\dagger=\sum_mZ_{lm}c_m^\dagger\), which commutes with \(G\), so \(c_l|\phi\rangle=\sum_mZ_{lm}c_m^\dagger|\phi\rangle\) and \(\beta_k|\phi\rangle=\sum_m(U^\dagger Z+V^\dagger)_{km}c_m^\dagger|\phi\rangle\). For \(\det U\neq0\) this vanishes with \(Z=-(U^\dagger)^{-1}V^\dagger\). The second relation in (4), multiplied by \((U^\dagger)^{-1}\) on the left and \((U^*)^{-1}\) on the right, turns this into

\[ Z=V^*(U^*)^{-1}, \tag{5} \]

and since the transpose of (5) is \((U^\dagger)^{-1}V^\dagger=-Z\), the matrix is antisymmetric. So \(\det U\ne0\) implies \(|\Phi\rangle\propto|\phi\rangle\), a state of even number parity with \(\langle0|\Phi\rangle\neq0\); an odd-parity vacuum must have \(\det U=0\). Conversely, if \(U^*x=0\) for a unit vector \(x\), then \(\sum_kx_k\beta_k=a^\dagger\) is a pure creation operator, normalised by (4). From \(a^\dagger|\Phi\rangle=0\) and \(aa^\dagger+a^\dagger a=1\) follows \(|\Phi\rangle=a^\dagger a|\Phi\rangle\), hence \(\langle0|\Phi\rangle=0\). The convention \(\langle0|\Phi\rangle>0\), adopted here, is available if and only if \(\det U\neq0\).

### Pfaffians

For an antisymmetric \(2n\times2n\) matrix,

\[ \mathrm{pf}\,A=\frac1{2^nn!}\sum_{\pi}\mathrm{sgn}(\pi)\,A_{\pi_1\pi_2}A_{\pi_3\pi_4}\cdots A_{\pi_{2n-1}\pi_{2n}}, \tag{6} \]

and the empty matrix has Pfaffian 1. Let \(\theta_i\) be anticommuting generators, \(\theta_i^2=0\). The order-\(p\) term of \(\exp(\tfrac12\theta^TA\theta)\) is \((2^pp!)^{-1}\sum A_{i_1i_2}\cdots A_{i_{2p-1}i_{2p}}\theta_{i_1}\cdots\theta_{i_{2p}}\). Repeated indices give zero, so the indices are a permutation of a set \(S\) of size \(2p\), and sorting them costs the sign of that permutation. With \(\theta_S\) the product in increasing order and \(A_S\) the submatrix on \(S\), comparison with (6) gives

\[ \exp\big(\tfrac12\theta^TA\theta\big)=\sum_{|S|\ \rm even}\mathrm{pf}(A_S)\,\theta_S. \tag{7} \]

The Pfaffian is the coefficient of the top monomial \(\theta_1\cdots\theta_{2n}\). With \(\theta'=B^T\theta\) one has \(\theta^TBAB^T\theta=\theta'^TA\theta'\), and \(\theta'_1\cdots\theta'_{2n}=\det B\;\theta_1\cdots\theta_{2n}\) by the permutation sum for the determinant. Therefore

\[ \mathrm{pf}(BAB^T)=\det B\;\mathrm{pf}\,A. \tag{8} \]

Split off the first two indices, \(A=\begin{pmatrix}aJ&Q\\-Q^T&A_2\end{pmatrix}\) with \(a=A_{12}\neq0\), and take \(B=\begin{pmatrix}1&0\\X&1\end{pmatrix}\), \(X=Q^T(aJ)^{-1}\), \(\det B=1\). The lower left block of \(BAB^T\) is \(XaJ-Q^T=0\), the upper right vanishes by antisymmetry, and the lower right is \(A'=A_2+Q^T(aJ)^{-1}Q\). With \(J^{-1}=-J\),

\[ \mathrm{pf}\,A=A_{12}\,\mathrm{pf}\,A',\qquad A'_{ij}=A_{ij}+\frac{A_{1j}A_{2i}-A_{1i}A_{2j}}{A_{12}}, \tag{9} \]

because the exponential (7) of a block-diagonal matrix factorises. Likewise \(\det A=A_{12}^2\det A'\). Exchanging index 2 with another index is a \(B\) of determinant \(-1\): it flips \(\mathrm{pf}\,A\) and leaves \(\det A\) alone. If the whole first row is zero, both vanish. Induction gives \((\mathrm{pf}A)^2=\det A\). Repeating (9), with a factor \(-1\) per pivot exchange, evaluates the Pfaffian without taking a root.

### The overlap formula

The \(c_k^\dagger\) anticommute, so (7) applies to (1): \(|\phi\rangle=\sum_S\mathrm{pf}(Z_S)\,c_S^\dagger|0\rangle\). The states \(c_S^\dagger|0\rangle\) are orthonormal, so

\[ \langle\phi_0|\phi_1\rangle=\sum_{|S|\ \rm even}\mathrm{pf}(Z_{0,S})^*\,\mathrm{pf}(Z_{1,S}). \tag{10} \]

This sum has \(2^{M-1}\) terms. It is collected into one Pfaffian by taking \(2M\) generators \(\theta=(\eta_1,\dots,\eta_M,\xi_1,\dots,\xi_M)\) and

\[ \mathbb M=\begin{pmatrix}Z_1&-1\\1&-Z_0^*\end{pmatrix}. \tag{11} \]

The off-diagonal blocks contribute \(\tfrac12\sum_k(-\eta_k\xi_k+\xi_k\eta_k)=-\sum_k\eta_k\xi_k\). The three pieces of the quadratic form are even and commute, and \((\eta_k\xi_k)^2=0\), so

\[ e^{\frac12\theta^T\mathbb M\theta}=\sum_S\mathrm{pf}(Z_{1,S})\,\eta_S\;\sum_T(-1)^{|T|/2}\mathrm{pf}(Z_{0,T})^*\,\xi_T\;\prod_k(1-\eta_k\xi_k), \tag{12} \]

where \((-1)^{|T|/2}\) arises because (6) has degree \(|T|/2\) in \(-Z_0^*\). In the top monomial every generator occurs once. The product must supply \(\eta_k\) for each \(k\notin S\) and for no \(k\in S\), and it supplies \(\xi_k\) along with it, so the remaining \(\xi\) are those in \(S\): \(T=S\), \(|S|=2p\). The term is the summand of (10) times

\[ (-1)^p\,\eta_S\,\xi_S\prod_{k\notin S}(-\eta_k\xi_k). \tag{13} \]

Reversing \(2p\) generators takes \(p(2p-1)\) exchanges, a sign \((-1)^p\), so \((-1)^p\xi_S=\xi_{s_{2p}}\cdots\xi_{s_1}\). In \(\eta_{s_1}\cdots\eta_{s_{2p}}\xi_{s_{2p}}\cdots\xi_{s_1}\) the innermost pair is even and moves out freely, then the next, giving \(\prod_{s\in S}\eta_s\xi_s\), which equals \(\prod_{s\in S}(-\eta_s\xi_s)\) because \(|S|\) is even. So (13) is the same for every \(S\). Undoing the nesting for all \(M\) pairs and reversing the \(M\) generators \(\xi\),

\[ \prod_{k=1}^M(-\eta_k\xi_k)=(-1)^M\eta_1\cdots\eta_M\,\xi_M\cdots\xi_1=(-1)^{M+M(M-1)/2}\,\eta_1\cdots\eta_M\,\xi_1\cdots\xi_M. \tag{14} \]

The top coefficient of (12) is \(\mathrm{pf}\,\mathbb M\) by (7), and it is this sign times the sum (10). Hence

\[ \langle\phi_0|\phi_1\rangle=s_M\,\mathrm{pf}\begin{pmatrix}Z_1&-1\\1&-Z_0^*\end{pmatrix},\qquad s_M=(-1)^{M(M+1)/2}, \tag{15} \]

for even or odd \(M\). For \(M=2\), the \(4\times4\) Pfaffian \(\mathbb M_{12}\mathbb M_{34}-\mathbb M_{13}\mathbb M_{24}+\mathbb M_{14}\mathbb M_{23}\) is \(-ab^*-1\), and \(s_2=-1\) returns \(1+b^*a\). The amplitudes, the sum (10) and (15) were tested against explicit Jordan-Wigner Fock-space matrices with random complex \(Z_i\), and the sign of (13) by the parity of the permutation that sorts its generators, for \(M=1,\dots,7\), which covers every residue of \(M\) modulo 4, on which \(s_M\) depends.

### The square: the Onishi formula

Multiply (11) on the right by a block-triangular matrix of unit determinant:

\[ \mathbb M\begin{pmatrix}1&Z_0^*\\0&1\end{pmatrix}=\begin{pmatrix}Z_1&Z_1Z_0^*-1\\1&0\end{pmatrix}. \]

Exchanging column \(k\) with column \(M+k\) for each \(k\) costs \((-1)^M\) and leaves a block-triangular matrix, so \(\det\mathbb M=(-1)^M\det(Z_1Z_0^*-1)=\det(1-Z_1Z_0^*)\). Transposing and using \(Z_1^T=-Z_1\) gives \((Z_1Z_0^*)^T=Z_0^\dagger Z_1^T=-Z_0^\dagger Z_1\). With \(s_M^2=1\),

\[ \langle\phi_0|\phi_1\rangle^2=\det(1+Z_0^\dagger Z_1). \tag{16} \]

From (5), \(Z_0^\dagger=U_0^{-T}V_0^T\), so

\[ 1+Z_0^\dagger Z_1=U_0^{-T}\,(U_0^\dagger U_1+V_0^\dagger V_1)^*\,(U_1^*)^{-1}. \tag{17} \]

For equal states the bracket is 1 by (4), so \(\langle\phi|\phi\rangle^2=|\det U|^{-2}\). A norm is positive, which selects the root: \(|\Phi\rangle=|\det U|^{1/2}|\phi\rangle\), and

\[ \langle\Phi_0|\Phi_1\rangle=|\det U_0\det U_1|^{1/2}\,s_M\,\mathrm{pf}\,\mathbb M. \tag{18} \]

Squaring (18) and using (16) and (17),

\[ \langle\Phi_0|\Phi_1\rangle^2=\det(U_0^\dagger U_1+V_0^\dagger V_1)^*\,\frac{|\det U_0|\,|\det U_1|}{\det U_0\,\det U_1^*}, \tag{19} \]

whose modulus is the Onishi formula \(|\langle\Phi_0|\Phi_1\rangle|^2=|\det(U_0^\dagger U_1+V_0^\dagger V_1)|\). Relabelling quasiparticles, \((U_1,V_1)\to(U_1C,V_1C)\) with unitary \(C\), leaves \(Z_1\) unchanged but multiplies the bare determinant by \(\det C\); the last factor in (19) removes that phase. Even so, (16) and (19) leave the factor \(\pm1\) open.

### Which root the Pfaffian selects

Scale the ket, \(Z_1\to tZ_1\), and let \(p(t)\) be the overlap (15). By (10) it is a polynomial with \(p(0)=1\), and by (16) \(p(t)^2=\prod_j(1+t\lambda_j)\) over all eigenvalues \(\lambda_j\) of \(Z_0^\dagger Z_1\). The roots of a squared polynomial have even multiplicity, so each nonzero \(\lambda\) occurs an even number of times, and \(p(t)=\pm\prod'(1+t\lambda)\) with one factor per pair. The value at \(t=0\) fixes the sign:

\[ \langle\phi_0|\phi_1\rangle={\prod_j}'\,(1+\lambda_j). \tag{20} \]

The Pfaffian is thus the polynomial root of (16) that joins onto \(\langle\phi_0|0\rangle=1\). Two root-taking rules can be judged against it. The principal root has non-negative real part, so it has the wrong sign whenever \(\mathrm{Re}\,\langle\phi_0|\phi_1\rangle<0\). Continuity tracking, which picks the root nearest the previous value, fails where a real overlap passes through a simple zero: of the candidates \(\pm r\), the nearer has the sign of the previous value, so the tracked root never changes sign. The determinant has a double zero there and takes the same local form for \(p\) and for \(|p|\).

The same argument settles the case of pairing between two distinct sets of modes, as in spin-up with spin-down pairing, \(Z=\begin{pmatrix}0&F\\-F^T&0\end{pmatrix}\). Then \(Z_0^\dagger Z_1\) is block diagonal with blocks \(F_0^*F_1^T\) and \(F_0^\dagger F_1\). The first is the transpose of \(F_1F_0^\dagger\), and \(\det(1+tF_1F_0^\dagger)=\det(1+tF_0^\dagger F_1)\) even when the two sets differ in size, so \(p^2=q^2\) with \(q(t)=\det(1+tF_0^\dagger F_1)\). From \((p-q)(p+q)=0\) one factor vanishes identically, and \(p(0)=q(0)=1\) gives \(\langle\phi_0|\phi_1\rangle=\det(1+F_0^\dagger F_1)\), with no root to take.

Equation (18) fails when \(\det U_i=0\), which also happens at even parity, as for \(c_1^\dagger c_2^\dagger|0\rangle\). The derivation used the anticommutators alone, so \(c\) may be replaced by the quasiparticles \(b\) of a reference \(W_r\). By (3), \((c;c^\dagger)=W_r(b;b^\dagger)\), so \(W_i\to W_r^\dagger W_i\). Then (18) holds, in the convention \(\langle\Phi_r|\Phi_i\rangle>0\), if the reference vacuum is orthogonal to none of the states, which requires it to share their parity. Single overlaps change phase with \(W_r\); in a closed product each state occurs once as bra and once as ket, so the product does not. This was tested for \(M=4,5,6\) on a triple containing \(c_1^\dagger c_2^\dagger|0\rangle\), with two random references each; (18), (19) and the odd-parity statement were tested at the same sizes, and (2), (20) and the block case at \(M=6\).

### Example: a spinless p-wave ring

Take \(M=6\) sites with \(c_7=-c_1\) and

\[ H=-t\sum_j(c_{j+1}^\dagger c_j+\mathrm{h.c.})-\mu N+\Delta\sum_j(c_j^\dagger c_{j+1}^\dagger+\mathrm{h.c.}), \tag{21} \]

with round model parameters \(t=1\), \(\Delta=0.5\), \(\mu=-0.5\) eV. With \(c_j=M^{-1/2}\sum_ke^{ikj}c_k\) and \(k=\pm\pi/6,\pm\pi/2,\pm5\pi/6\), the one-body part is \(\xi_k=-2t\cos k-\mu\), and the pairing term is \(\Delta\sum_ke^{ik}c_k^\dagger c_{-k}^\dagger=\sum_{k>0}g_k\,c_k^\dagger c_{-k}^\dagger\), \(g_k=2i\Delta\sin k\). On the empty and doubly occupied states of a pair, \(H\) has diagonal \(0,\,2\xi_k\) and off-diagonal \(g_k^*,g_k\), with lower eigenvalue \(\xi_k-E_k\), \(E_k^2=\xi_k^2+4\Delta^2\sin^2k\), below the singly occupied energy \(\xi_k\). The eigenvector has weight ratio \(v_k^2/u_k^2=(E_k-\xi_k)^2/|g_k|^2=(E_k-\xi_k)/(E_k+\xi_k)\), so \(u_k^2-v_k^2=\xi_k/E_k\). The ground state of this quadratic \(H\) is an HFB vacuum. The values used below are listed in the numerical output.

For \(k=\pi/6,\pi/2,5\pi/6\): \(\xi=-1.23205,\,0.50000,\,2.23205\) eV, \(E=1.32964,\,1.11803,\,2.28737\) eV, \(u^2=0.03670,\,0.72361,\,0.98791\). Since \(\langle0|\Phi\rangle^2=|\det U|\), the product of the \(u^2\) is \(|\det U|=0.02623\), and \(\langle\phi|\phi\rangle=38.118\) is its inverse. In the site basis \(Z_{jl}=z(l-j)\) by translation, with \(z(1),\dots,z(5)=-1.07835,\,-1.44706,\,-1.53866,\,-1.44706,\,-1.07835\); the symmetry \(z(6-d)=z(d)\) is antisymmetry combined with antiperiodicity.

**Gauge rotation.** For \(R=e^{i\varphi N}\), \(D=e^{i\varphi}\) and (2) gives \(Z\to e^{2i\varphi}Z\). Pair by pair,

\[ n(\varphi)=\langle\Phi|e^{i\varphi N}|\Phi\rangle=\prod_{k>0}(u_k^2+v_k^2e^{2i\varphi}),\qquad n(\pi/2)=\prod_{k>0}\xi_k/E_k. \tag{22} \]

Thus \(n(\pi/2)=-0.92660\times0.44721\times0.97582=-0.40437\). In the site basis \(Z_0=Z\), \(Z_1=-Z\), the \(12\times12\) Pfaffian is \(15.4138\), \(s_6=(-1)^{21}=-1\), and (18) gives \(-15.4138\times0.026234=-0.40437\). The determinant (16) is \(237.585=15.4138^2\), and its principal root gives \(+0.40437\). The quantity is the mean of \((-1)^{N/2}\), and it is negative because one of the three pairs has \(v^2>\tfrac12\).

**Number projection.** Since \(n=\sum_pP(2p)\,e^{2ip\varphi}\) with \(p\le3\), eight angles \(2\varphi_l=2\pi l/8\) invert it: \(P(2p)=\tfrac18\sum_le^{-2ip\varphi_l}n(\varphi_l)\), and \(n(\varphi_{8-l})=n(\varphi_l)^*\). The real parts for \(l=0,\dots,4\) are \(1,\,0.51820,\,-0.24535,\,-0.46573,\,-0.40437\), so

\[ P(0)=\tfrac18\,[1+2(0.51820-0.24535-0.46573)-0.40437]=0.02623. \]

The principal root flips the five angles \(l=2,\dots,6\) and gives \(\tfrac18[1+2(0.51820+0.24535+0.46573)+0.40437]=0.48287\). The Pfaffian values \(P(0),\dots,P(6)=0.02623,\,0.69896,\,0.27158,\,0.00322\) agree with the Fock-space weights, and their alternating sum is again \(-0.40437\). The principal root puts \(0.00581\) on the dominant sector \(N=2\), and assigns weights such as \(-0.20478\) (\(N=10\)) and \(0.16165\) (\(N=14\)) to particle numbers that six modes cannot hold: the flipped function is no longer a polynomial of degree 3 in \(e^{2i\varphi}\).

**A simple zero.** Vary \(\mu\) in \(n(\pi/2)\). Under \(\mu\to-\mu\), \(\xi_{\pi/6}\leftrightarrow-\xi_{5\pi/6}\) with equal \(\sin^2k\), and \(\xi_{\pi/2}=-\mu\) changes sign, so \(n\) is odd in \(\mu\). At \(\mu=0\) its slope comes from the vanishing factor, \(-\mu/(2\Delta)\), times \(-3t^2/(3t^2+\Delta^2)\) from the other two, which is \(3/3.25=0.92308\) eV\(^{-1}\), as a central difference of the Pfaffian confirms. Oddness removes the quadratic correction, and \(n^2(2\epsilon)/n^2(\epsilon)=4.0000\) at \(\epsilon=0.001\) eV shows the double zero of the square. The Pfaffian gives \(\mp0.04609\) at \(\mu=\mp0.05\) eV, where \(n^2=0.002124\) on both sides. Tracking in ten points from the correct value \(-0.37266\) at \(\mu=-0.45\) eV ends at \(-0.37266\) for \(\mu=+0.45\) eV, where the overlap is \(+0.37266\).

**One auxiliary-field step.** Add \(\hat V=V\sum_j(n_j-\tfrac12)(n_{j+1}-\tfrac12)\) and the step \(e^{-\tau\hat V}\), where \(\hbar\tau\) is the imaginary time. With \(s=n_i+n_j-1\in\{0,\pm1\}\), the bond term is \(V(s^2/2-1/4)\), as the cases \(n_i=n_j\) (value \(V/4\)) and \(n_i\neq n_j\) (value \(-V/4\)) show. Then

\[ e^{-\tau V(n_i-\frac12)(n_j-\frac12)}=\tfrac12e^{\tau V/4}\sum_{x=\pm1}e^{i\gamma x(n_i+n_j-1)},\qquad\cos\gamma=e^{-\tau V/2}, \tag{23} \]

since the right side is \(e^{\tau V/4}\cos\gamma s\), equal to \(e^{\tau V/4}\) for \(s=0\) and \(e^{-\tau V/4}\) for \(s=\pm1\). With field \(x_j\) on the bond \((j,j+1)\), site \(j\) collects \(D_{jj}=e^{i\gamma(x_j+x_{j-1})}\), and by (2) and (18)

\[ \langle\Phi|e^{-\tau\hat V}|\Phi\rangle=\frac{e^{M\tau V/4}}{2^M}\sum_{x}e^{-i\gamma\sum_jx_j}\,|\det U|\,s_M\,\mathrm{pf}\,\mathbb M[Z,\,D_xZD_x^T]. \tag{24} \]

For \(V=1\) eV and \(\tau=0.5\) eV\(^{-1}\) (\(\hbar\tau=0.329\) fs), \(\gamma=0.67804\) rad and the prefactor is \(0.033078\). The uniform field \(x_j=+1\) is a gauge rotation with \(2\varphi=4\gamma\); its overlap is \(-0.43274+0.08849i\), which the principal root reverses. Of the 64 configurations, 14 receive the wrong sign; the count is even because \(x\to-x\) conjugates the overlap for this real \(Z\). The full sum (24) is \(1.125489\), equal to the direct Fock-space value, while principal roots give \(0.767280\), low by \((1.125489-0.767280)/1.125489=0.318\) relative to the Fock-space value. The sum here is complete rather than sampled, so this error is a bias that sampling the fields would not reduce. The Pfaffian supplies the correct phase of each term in (24). A term can still be complex, as the one for the uniform field is. The terms for \(x\) and \(-x\) are complex conjugates, so only their real parts enter the sum, and for the parameters used here all 64 real parts are positive. Nothing in the derivation guarantees this positivity for other parameters or for many steps.

## Computed results

```
M = 6, t = 1.0 eV, Delta = 0.5 eV, mu = -0.5 eV, s_M = -1
k = 0.5236: xi = -1.23205 eV, E = 1.32964 eV, v^2 = 0.96330, u^2 = 0.03670, xi/E = -0.92660
k = 1.5708: xi = 0.50000 eV, E = 1.11803 eV, v^2 = 0.27639, u^2 = 0.72361, xi/E = 0.44721
k = 2.6180: xi = 2.23205 eV, E = 2.28737 eV, v^2 = 0.01209, u^2 = 0.98791, xi/E = 0.97582
Z[1,2..6] = -1.07835 -1.44706 -1.53866 -1.44706 -1.07835
|det U| = 0.026234, <phi|phi> = 38.11824
phi=pi/2: pf(12x12) = 15.41380, det(1+Z0^+Z1) = 237.58512
phi=pi/2: n Pfaffian = -0.404368, principal root = 0.404368
2phi = 0*2pi/8: n Pfaffian = 1.00000+0.00000j, principal root = 1.00000+0.00000j
2phi = 1*2pi/8: n Pfaffian = 0.51820+0.76810j, principal root = 0.51820+0.76810j
2phi = 2*2pi/8: n Pfaffian = -0.24535+0.69575j, principal root = 0.24535-0.69575j
2phi = 3*2pi/8: n Pfaffian = -0.46573+0.22494j, principal root = 0.46573-0.22494j
2phi = 4*2pi/8: n Pfaffian = -0.40437+0.00000j, principal root = 0.40437-0.00000j
P(N=0): Fock 0.02623, Pfaffian 0.02623, principal root 0.48287
P(N=2): Fock 0.69896, Pfaffian 0.69896, principal root 0.00581
P(N=4): Fock 0.27158, Pfaffian 0.27158, principal root 0.36247
P(N=6): Fock 0.00322, Pfaffian 0.00322, principal root 0.33513
P(N=8): Fock 0.00000, Pfaffian 0.00000, principal root -0.00910
P(N=10): Fock 0.00000, Pfaffian 0.00000, principal root -0.20478
P(N=12): Fock 0.00000, Pfaffian 0.00000, principal root -0.13405
P(N=14): Fock 0.00000, Pfaffian 0.00000, principal root 0.16165
mu = -0.45 eV: n Pfaffian = -0.37266, n^2 = 0.138875, tracked root = -0.37266
mu = -0.05 eV: n Pfaffian = -0.04609, n^2 = 0.002124, tracked root = -0.04609
mu = +0.05 eV: n Pfaffian = +0.04609, n^2 = 0.002124, tracked root = -0.04609
mu = +0.45 eV: n Pfaffian = +0.37266, n^2 = 0.138875, tracked root = -0.37266
dn/dmu at mu=0: 0.92308 1/eV; n^2(2e)/n^2(e) at e = 0.001 eV: 4.0000
all x=+1: overlap Pfaffian = -0.43274+0.08849j, principal root = 0.43274-0.08849j
V = 1.0 eV, tau = 0.5 1/eV, hbar*tau = 0.3291 fs, gamma = 0.67804 rad
prefactor exp(M tau V/4)/2^M = 0.033078; fields with wrong root sign: 14 of 64
<exp(-tau V)>: Fock 1.125489, Pfaffian sum 1.125489, principal-root sum 0.767280
relative error of principal-root sum = 0.3183
```
